Why in-plane spins tilt a perpendicular magnet without an incubation delay

A spin current exerts a torque proportional to the sine of the angle between its polarization and the magnetization. In a perpendicular magnet at rest, spins polarized in the film plane make a right angle with the magnetization, so the torque is largest at the first instant. Spins polarized along the film normal are collinear with the magnetization, so the torque is zero. It can only amplify a tilt that something else supplies, and the time this takes grows as the logarithm of 1/tilt. That is the incubation delay.

Two limits belong to this statement. The in-plane case starts to move at once, but starting is not switching. And the seed tilt of the collinear case is usually thermal, but it need not be thermal, nor present before the pulse.

## The model

Let the magnet be a single domain with unit magnetization m, initially along +z, the film normal. The anisotropy, including the demagnetizing effect, acts as a field B = B_K m_z z. With damping α and spin polarization s (a unit vector),

dm/dt = −γ m×B + γb m×(s×m) + α m×dm/dt.

The strength b, in tesla, follows from counting angular momentum. A current density J brings J/e electrons per unit area and time. If a fraction η of their spin ħ/2 is absorbed, the supply is ħηJ/(2e). A layer of thickness d and magnetization M_s holds angular momentum M_s d/γ per unit area. The ratio of the two is a rate γb, with

b = ħηJ/(2eM_s d).

This count is for a current that passes through the magnet, as in a tunnel junction. I take η independent of angle. In metallic spin valves, and in junctions driven at fixed current, it varies with angle, which reshapes the sine law but keeps its zero at collinearity. In-plane spins can come from a heavy-metal line next to the magnet. Its current runs along the line, here along x, and drives a spin current polarized along y into the magnet. The electrons counted by J then do not cross the magnet, and η is defined instead as the absorbed spin current divided by ħJ/(2e). The formula for b is unchanged.

To solve for dm/dt, call the first two terms T. Since m is perpendicular to dm/dt, m×(m×dm/dt) = −dm/dt, and therefore m×dm/dt = m×T − α dm/dt. Inserting this gives

(1+α²) dm/dt = T + α m×T.

The spin torque is m×(s×m) = s − (m·s)m, the part of s perpendicular to m. Its length is the sine of the angle between them. At m = z the anisotropy field exerts no torque, so T is the spin torque alone:

s = −z: |dm/dt| = 0,
s = +y: |dm/dt| = γb/√(1+α²).

The second line holds because T and m×T are perpendicular and equally long, so their sum has length γb√(1+α²).

## Collinear spins: amplification of a tilt

Take s = −z, which favours reversal, and let θ be the angle of m from +z. We need the components along increasing θ, a direction whose projection on z is −sin θ.

- Precession, −γ m×B, runs around z and contributes nothing.
- The spin torque γb(−z + cos θ m) contributes γb sin θ.
- In α m×T, precession becomes αγ[B − (m·B)m], which contributes −αγB_K cos θ sin θ. The spin torque becomes a rotation around z and contributes nothing.

Hence

(1+α²) dθ/dt = γ sin θ (b − αB_K cos θ).

At θ = 0 the right side vanishes for any b. For small θ the tilt varies as exp(Γt), with

Γ = γ(b − αB_K)/(1+α²).

Growth requires b > αB_K: the spin torque only has to beat the damping, so the threshold is low.

For the delay, write a = αB_K and u = cos θ, so that du = −sin θ dθ. The time from θ0 to a chosen mark θ1 is

t = [(1+α²)/γ] ∫ du/[(1−u²)(b−au)], from u1 = cos θ1 to u0 = cos θ0.

Partial fractions give

1/[(1−u²)(b−au)] = 1/[2(b−a)(1−u)] + 1/[2(b+a)(1+u)] − a²/[(b²−a²)(b−au)],

and the integral is G(u0) − G(u1), where

G(u) = −ln(1−u)/[2(b−a)] + ln(1+u)/[2(b+a)] + [a/(b²−a²)] ln(1−au/b).

For small θ0, 1−u0 ≈ θ0²/2, so −ln(1−u0) ≈ ln 2 − 2 ln θ0. In the other terms u0 may be set to 1. Multiplying by b−a and collecting the ln 2 terms, ½ + (b−a)/[2(b+a)] = b/(b+a), gives

t ≈ ln(C/θ0)/Γ,
ln C = [b ln 2 + a ln(1−a/b)]/(b+a) − (b−a)G(u1).

The delay diverges as θ0 → 0, but slowly: a tilt ten times smaller costs an extra ln 10/Γ. I take θ1 = 45° as the mark for both geometries.

## What heat supplies

The energy cost of a tilt is Δ kT sin²θ, with Δ = M_sB_KV/(2kT) and V the volume. For small tilts the Boltzmann distribution, with the factor θ0 from solid angle, is 2Δθ0 exp(−Δθ0²), so ⟨θ0²⟩ = 1/Δ.

Thermal agitation continues during the pulse. Let w = ⟨θ²⟩ in the small-angle regime. Then dw/dt = 2Γw + N, where N is the thermal input. Without current, Γ becomes −Γ_d with Γ_d = γαB_K/(1+α²), and equilibrium at w = 1/Δ requires N = 2Γ_d/Δ. I assume the current does not change N. With i = b/(αB_K) we have Γ = (i−1)Γ_d, and the solution is

w(t) = [w(0) + 1/(Δ(i−1))] exp(2Γt) − 1/(Δ(i−1)).

For w(0) = 1/Δ the bracket equals i/[Δ(i−1)]. At late times the ensemble thus behaves as if it had started with this larger variance and no further noise. A magnet has reached the mark by time t if its effective initial tilt exceeded C exp(−Γt), so the fraction that has done so is

P(t) = exp[−Δ(i−1)C² exp(−2Γt)/i].

If every magnet starts at θ = 0, w(0) = 0 and the bracket is smaller by a factor i. The median delay then rises by ln(i)/(2Γ), but stays finite. An initial tilt is therefore not strictly needed; agitation during the pulse creates one.

## In-plane spins: motion at once, switching at a price

Now take s = +y. Without damping the components are

dm_x/dt = −γm_y(B_K m_z + b m_x),
dm_y/dt = γ[B_K m_x m_z + b(1−m_y²)],
dm_z/dt = −γb m_y m_z.

If b is much smaller than B_K, the tilt stays small and to first order dm_x/dt = −γB_K m_y and dm_y/dt = γB_K m_x + γb. Starting from the pole,

m_y = (b/B_K) sin(γB_K t), m_x = −(b/B_K)[1 − cos(γB_K t)],

and the tilt √(m_x²+m_y²) is

θ = (2b/B_K)|sin(γB_K t/2)|.

It begins as γbt, with no seed. But precession turns the motion back, and to this order the tilt never exceeds 2b/B_K. A weak in-plane torque acts immediately and achieves little.

For a strong torque, divide the first equation by the third:

dm_x/dm_z = B_K/b + m_x/m_z.

With m_x = m_z f this becomes m_z df/dm_z = B_K/b. Since m_x = 0 at m_z = 1,

m_x = (B_K/b) m_z ln m_z, m_y² = 1 − m_z² − m_x².

The time to 45° is the integral of dm_z/(γb m_z m_y) from cos 45° to 1, which is finite. The magnet turns back if m_y returns to zero on the way, that is, if some z between 0 and 1 satisfies b/B_K = −z ln z/√(1−z²). The maximum of the right side is 0.4024. Without damping, a suddenly applied torque above 0.4024 B_K therefore drives m_z towards zero and m towards y. Damping raises this threshold, though only to about 0.405 B_K for α = 0.01.

If b is raised slowly instead, m follows a stationary state with m_y = 0, m_x = sin ψ and m_z = cos ψ. Setting dm_y/dt = 0 gives

sin 2ψ = −2b/B_K,

which has no solution beyond b = B_K/2. Damping does not shift this limit, because a state with T = 0 is stationary for any α. The in-plane torque must compete with the anisotropy field itself, whereas the collinear torque competes with α times that field.

Nor does an in-plane torque above these limits choose between up and down: starts from +z and −z both end at m = y. An in-plane field B_x along the current breaks the tie. It adds −γB_x m_z to dm_y/dt and γB_x m_y to dm_z/dt. For m_y ≠ 0, the stationary conditions on m_z and m_x give

m_z = B_x/b, m_x = −B_K B_x/b².

The sign of B_x sets the side on which m rests during the pulse. The field also shifts the limits above, lowering them for a start on the disfavoured side and raising them on the favoured side. Close to those limits a magnet already on the favoured side can therefore stay near its pole instead of reaching m_z = B_x/b. Where it settles afterwards depends on damping and pulse shape, which are not treated here.

## Numbers for a memory dot

Take a dot 40 nm wide and 1 nm thick, with M_s = 1000 kA/m, B_K = 250 mT and α = 0.01 at 300 K. Then Δ = 37.9, and the rms tilt is 1/√37.9 = 0.162 rad.

For collinear spins the threshold is 0.01 × 250 = 2.5 mT. At three times this, 7.5 mT, Γ = 0.880 per ns and C = 0.770. The delay from the rms tilt is ln(0.770/0.162)/0.880 = 1.77 ns, and each decade of smaller tilt adds 2.62 ns. Simulated with a thermal field, 5, 50 and 95 % of the magnets reach 45° by 0.95, 1.73 and 3.13 ns; the formula for P gives 1.75 and 3.22 ns for the last two. With 4000 simulated magnets, the standard error of the 95 % time is about 0.04 ns, and the gap to the formula is mostly sampling: the Fokker–Planck equation for θ gives 0.93, 1.74 and 3.21 ns. The slow tail of P matters for reliability: leaving only one magnet in a million short of the mark takes 9.4 ns. Started at the pole, the simulated median is 2.37 ns, as the formula predicts. With no heat at all, a 2 mT in-plane field switched on together with the current provides the seed, and the mark is reached from the exact pole in 5.19 ns. If the magnet has already settled in that field, it takes longer, about 9.2 ns, because its tilt is then almost stationary under the spin torque too.

For in-plane spins at 160 mT, the initial speed is 28.17 rad/ns and 45° is reached from the exact pole in 33.7 ps. Heat now only spreads the arrival: the simulated 5, 50 and 95 % times are 25.0, 33.4 and 42.6 ps. With B_x = −20 mT, m crosses the film plane after 111 ps and comes to rest at m_z = −20/160 = −0.125. At 7.5 mT, by contrast, the in-plane torque tilts the magnet by at most 3.39°.

The gap between 1.73 ns and 33 ps is not due to geometry alone, since b differs too. With b held at 160 mT in both cases, and the initial tilt pointing away from s in the in-plane case, the times to 45° are:

- tilt 0.1 rad: collinear 76 ps, in-plane 37.0 ps;
- tilt 0.01 rad: collinear 159 ps, in-plane 34.0 ps;
- tilt 0.001 rad: collinear 242 ps, in-plane 33.7 ps.

The collinear time climbs by 83 ps per decade, while the in-plane time settles to a constant. That is the effect of geometry. At a tilt of 0.1 rad it amounts to a factor of about 2 to 2.6, depending on the direction of the tilt; most of the remaining difference in this example comes from the stronger torque.

## Beside a real device

These are rough typical values for a CoFeB layer between an MgO barrier and a β-tungsten line. The spin efficiency of the line, 0.4, is at the high end, and Δ is low for long-term storage. The currents are 3.80 MA/cm² through the junction (efficiency 0.6) and 122 MA/cm² along the line. At a resistance-area product of 5 Ω µm², the junction needs 0.19 V. A collinear torque of 160 mT would need 4.1 V, well above the one to two volts, roughly, that such a thin barrier withstands. The equal-torque comparison therefore isolates a cause and does not describe a usable junction.

The line, at 160 µΩ cm, would warm by 0.91 K/ps if no heat escaped, or 101 K by the time m crosses the plane. Heat loss lowers this, but the anisotropy may still weaken noticeably during the pulse. A field-like torque of ±30 % of b, left out above, changes the 33.7 ps to 32.6 or 31.0 ps. A current that rises more slowly than this would itself set the response time. The most doubtful assumption is the single domain: the estimated wall width, 34 nm, is close to the dot's 40 nm, so reversal may begin in one part of the dot. That could change thresholds and times by amounts this model cannot give. It does not alter the local reason for the delay: wherever m and s are collinear, the spin torque is zero. Most of the values quoted are listed in the numerical output below.

Values computed for the example and the checks

```
Dot diameter, thickness: 40, 1 nm
Magnetization: 1000 kA/m; temperature: 300 K
Anisotropy field: 250 mT; damping: 0.01
Spin efficiency, junction / heavy metal: 0.6 / 0.4
Barrier over kT: 37.9
Rms thermal tilt, sampled: 0.164 rad
Rms thermal tilt, 1/sqrt(barrier): 0.162 rad
-- Collinear torque
Threshold b: 2.50 mT; applied b: 7.50 mT
Current density: 3.80 MA/cm2
Growth rate: 0.880 per ns
Growth time: 1.14 ns
Constant C for the 45 degree mark: 0.770
Delay from rms tilt: 1.77 ns
Extra delay per decade of tilt: 2.62 ns
Simulated 5, 50, 95 % times: 0.95, 1.73, 3.13 ns
Formula 50, 95 % times: 1.75, 3.22 ns
Start at exact pole, median simulated: 2.37 ns
Start at exact pole, median formula: 2.37 ns
Formula time for 1e-6 laggards: 9.4 ns
No heat, 2 mT in-plane field, time: 5.19 ns
-- In-plane-polarized torque
Applied b: 160 mT; current: 122 MA/cm2
Initial speed: 28.17 rad/ns; collinear: 0.00
Time 1/(gamma b): 35.5 ps
Time from exact pole to 45 degrees: 33.7 ps
Same, undamped integral: 33.5 ps
Simulated 5, 50, 95 % times: 25.0, 33.4, 42.6 ps
Sudden threshold b/BK: 0.4024, b: 100.6 mT
Slow-ramp threshold b: 125 mT
Largest tilt at b = 7.50 mT: 3.39 degrees
In-plane field -20 mT: m_z at rest -0.125
Time to cross the plane with that field: 111 ps
-- Both torques at b = 160 mT, time to 45 degrees
Tilt 0.1 rad: collinear 76 ps, in-plane 37.0 ps
Tilt 0.01 rad: collinear 159 ps, in-plane 34.0 ps
Tilt 0.001 rad: collinear 242 ps, in-plane 33.7 ps
-- Neglected effects
Junction resistance-area: 5 ohm um2
Junction voltage at 7.50 mT: 0.19 V
Junction voltage at 160 mT: 4.1 V
Line resistivity: 160 uohm cm; heat capacity: 2.6 J/(cm3 K)
Line heating without heat loss: 0.91 K/ps
Heating until plane crossing: 101 K
Field-like torque +30 %, -30 %: time to 45 degrees 32.6, 31.0 ps
Exchange stiffness: 15 pJ/m; wall width: 34 nm
```
